# Why an Ungated Source Gap Suppresses Tunnelling in a Schottky Transistor: a numerical check

```python
"""
Result under test: an ungated gap g between source metal and gate edge lowers
the source field of a thin-film Schottky transistor from D/lam to D/(lam+g),
widens the barrier at fixed gate bias and suppresses tunnelling injection.
Symbols: PHI barrier height, FLOOR band edge deep under the gate, D=PHI-FLOOR,
lam film screening length, g gap. Energies in eV from the source Fermi level,
lengths in nm, fields in V/nm unless converted, currents per width in A/m.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

q, hbar, m0 = sc.e, sc.hbar, sc.m_e
# Rough silicon and near-midgap silicide parameters, round device dimensions
PHI, GATE_OFFSET, VG = 0.65, 0.60, 0.50
FLOOR = GATE_OFFSET - VG
D = PHI - FLOOR
TS, TOX, EPS_S, EPS_OX = 5.0, 2.0, 11.7, 3.9
MT, ML, EGAP, TEMP = 0.19, 0.92, 1.12, 300.0
KT = sc.k * TEMP / q
lam = np.sqrt(EPS_S * TS * TOX / EPS_OX)
KAP = np.sqrt(2 * MT * m0 * q) / hbar * 1e-9   # 1/nm per sqrt(eV)
E_REF = 0.40
GAPS = [0.0, 2.0, 5.0, 10.0, 20.0]


def field(g, floor=FLOOR):
    return (PHI - floor) / (lam + g)


def band(x, g):
    f = field(g)
    return np.where(x < g, PHI - f * x,
                    FLOOR + f * lam * np.exp(-(x - g) / lam))


def width(e, g):
    f = field(g)
    if e >= FLOOR + f * lam:
        return (PHI - e) / f
    return g + lam * np.log(f * lam / (e - FLOOR))


def exponent(e, g, floor=FLOOR):
    f = field(g, floor)
    b = np.maximum(PHI - e, 0)
    a = np.maximum(floor + f * lam - e, 0)
    c = np.maximum(e - floor, 1e-12)
    gap_part = 2 / 3 * (b**1.5 - a**1.5) / f
    gate_part = 2 * lam * (np.sqrt(a) - np.sqrt(c) * np.arctan(np.sqrt(a / c)))
    return 2 * KAP * (gap_part + gate_part)


def supply(kt):
    """Current per width (A/m) per eV of the energy integral."""
    return 4 * q / sc.h * np.sqrt(MT * m0 * kt * q / (2 * np.pi * hbar**2)) * q


def thermionic(kt=KT):
    return supply(kt) * kt * np.exp(-PHI / kt)


def tunnelling(g, kt=KT, floor=FLOOR):
    e = np.linspace(floor, PHI, 4001)
    return supply(kt) * trapezoid(np.exp(-exponent(e, g, floor) - e / kt), e)


def total(g, kt=KT, floor=FLOOR):
    return tunnelling(g, kt, floor) + thermionic(kt)


def fd_band(g, h=0.02, length=80.0):
    """Finite-difference solution of the film equation, no closed form used."""
    n = int(round(length / h))
    k = np.arange(1, n)
    edge = int(round(g / h))
    gated = np.where(k > edge, 1.0, np.where(k == edge, 0.5, 0.0))
    ab = np.ones((3, n - 1))
    ab[1] = -2 - gated * h**2 / lam**2
    rhs = np.zeros(n - 1)
    rhs[0] = -D
    v = solve_banded((1, 1), ab, rhs)
    return np.arange(n + 1) * h, FLOOR + np.concatenate(([D], v, [0.0]))


def crossing(x, v, e):
    return float(np.interp(-e, -v, x))


def numeric_current(x, v, two_band=False):
    """WKB current through an arbitrary sampled barrier."""
    e = np.linspace(FLOOR, PHI + 0.3, 1101)
    s = np.empty_like(e)
    for i, ei in enumerate(e):
        b = np.maximum(v - ei, 0)
        if two_band:
            b = b * (1 - b / EGAP)
        s[i] = 2 * KAP * trapezoid(np.sqrt(b), x)
    return supply(KT) * trapezoid(np.exp(-s - e / KT), e)


def quantum_current(g, h=0.05):
    """Wave-equation transmission from a free-electron metal, 5 eV deep."""
    e = np.linspace(FLOOR + 1e-6, PHI + 0.3, 1101)
    n = int(round((g + 50) / h))
    v = band((np.arange(n) + 0.5) * h, g)
    kc = KAP * np.sqrt(e - FLOOR)
    km = np.sqrt(2 * m0 * q * (e + 5.0)) / hbar * 1e-9
    psi, dpsi = np.ones_like(e, dtype=complex), 1j * kc
    for vi in v[::-1]:
        k = KAP * np.sqrt(vi - e + 1e-13j)
        ch, sh = np.cosh(k * h), np.sinh(k * h)
        psi, dpsi = psi * ch - dpsi * sh / k, dpsi * ch - psi * k * sh
    incident = 0.5 * (psi + dpsi / MT / (1j * km))
    t = (kc / MT) / km / np.abs(incident)**2
    return supply(KT) * trapezoid(t * np.exp(-e / KT), e)


def laplace_band(g, eps_spacer, h):
    """2D Laplace solution, averaged over the ground-subband density."""
    left, right, top = 20.0, g + 50.0, 25.0
    nl = int(round(left / h))
    nx, ny = nl + int(round(right / h)) + 1, int(round(top / h)) + 1
    xc = (np.arange(nx - 1) + 0.5) * h - left
    yc = (np.arange(ny - 1) + 0.5) * h
    eps = np.full((nx - 1, ny - 1), float(eps_spacer))
    eps[:, yc < TS] = EPS_S
    eps[(xc > g)[:, None] & ((yc > TS) & (yc < TS + TOX))[None, :]] = EPS_OX
    p = np.pad(eps, 1)
    wx = 0.5 * (p[1:-1, :-1] + p[1:-1, 1:])
    wy = 0.5 * (p[:-1, 1:-1] + p[1:, 1:-1])
    ids = np.arange(nx * ny).reshape(nx, ny)
    a = np.concatenate((ids[:-1].ravel(), ids[:, :-1].ravel()))
    b = np.concatenate((ids[1:].ravel(), ids[:, 1:].ravel()))
    w = np.concatenate((wx.ravel(), wy.ravel()))
    links = coo_matrix((w, (a, b)), shape=(nx * ny, nx * ny)).tocsr()
    links = links + links.T
    lap = (diags(np.asarray(links.sum(axis=1)).ravel()) - links).tocsr()
    i, j = np.arange(nx)[:, None] - nl, np.arange(ny)[None, :]
    nts = int(round(TS / h))
    source = ((i <= 0) & (j <= nts)).ravel()
    gate = ((i >= int(round(g / h)))
            & (j >= int(round((TS + TOX) / h)))).ravel()
    u = source.astype(float)
    free = np.flatnonzero(~(source | gate))
    rows = lap[free]
    u[free] = spsolve(rows[:, free].tocsc(), -(rows @ u),
                      permc_spec="MMD_AT_PLUS_A")
    weight = np.sin(np.pi * np.arange(nts + 1) / nts)**2
    weight /= weight.sum()
    mean = u.reshape(nx, ny)[nl:, :nts + 1] @ weight
    return np.arange(nx - nl) * h, FLOOR + D * mean


def laplace_current(x, v):
    xf = np.linspace(0, x[-1], int(round(x[-1] / 0.02)) + 1)
    return numeric_current(xf, CubicSpline(x, v)(xf))


# Profile, width and exponent against the finite-difference solution
previous = None
for g in GAPS:
    x, v = fd_band(g)
    assert np.max(np.abs(v - band(x, g))) < 2e-5
    assert abs((v[0] - v[1]) / 0.02 / field(g) - 1) < 3e-3
    if previous is not None:
        assert np.all(v - previous > -2e-5)
    previous = v
    for e in (0.2, 0.3, 0.4, 0.5, 0.6):
        assert abs(crossing(x, v, e) - width(e, g)) < 2e-3
        s = 2 * KAP * trapezoid(np.sqrt(np.maximum(v - e, 0)), x)
        assert abs(s - exponent(e, g)) < 0.01 + 0.002 * s

# A short gap widens the barrier only to second order
g_small = 0.5
growth = (crossing(*fd_band(g_small), E_REF) - crossing(*fd_band(0.0), E_REF))
onset = g_small**2 / (2 * lam)
assert abs(growth / onset - 1) < 0.10   # next term is of relative size g/lam

# Thermionic current from a direct sum over wave vectors with Fermi filling
kmax = np.sqrt(2 * MT * m0 * 25 * KT * q) / hbar
kx, ky = np.linspace(0, kmax, 801), np.linspace(-kmax, kmax, 1601)
kin = hbar**2 * (kx[:, None]**2 + ky[None, :]**2) / (2 * MT * m0 * q)
flow = hbar * kx[:, None] / (MT * m0) / (1 + np.exp((PHI + kin) / KT))
direct = 4 * q * trapezoid(trapezoid(flow, ky, axis=1), kx) / (4 * np.pi**2)
assert abs(direct / thermionic() - 1) < 2e-3

# Saddle-point estimate where emission is through the triangular part
B10 = (hbar * field(10.0) * 1e9 * q)**2 / (8 * MT * m0 * (KT * q)**3)
saddle = np.sqrt(4 * np.pi * B10) * np.exp(B10 / 3)
ratio10 = tunnelling(10.0) / thermionic()
assert abs(saddle / ratio10 - 1) < 0.15   # broad peak, Gaussian approximation

# Source-field law in two dimensions with almost no electric flux in the spacer
bare_fields = {}
for g in (5.0, 10.0):
    x, v = laplace_band(g, 0.01, 0.25)
    bare_fields[g] = (v[0] - np.interp(2.0, x, v)) / 2.0
    # the depth-averaged model shortens the screening length by over 10 percent
    assert abs(bare_fields[g] / field(g) - 1) < 0.10

# Real fringing, mesh convergence and the role of the spacer permittivity
fine, widths2d = {}, {}
for g in (0.0, 5.0, 10.0):
    x, v = laplace_band(g, EPS_OX, 0.125)
    fine[g], widths2d[g] = laplace_current(x, v), crossing(x, v, E_REF)
sel = (x > 22) & (x < 34)
lam2d = -1 / np.polyfit(x[sel], np.log(v[sel] - FLOOR), 1)[0]
lam_mode = brentq(lambda s: np.tan(TS / s) * np.tan(TOX / s) - EPS_OX / EPS_S,
                  3.5, 20)
assert abs(lam2d / lam_mode - 1) < 0.02
assert fine[0.0] > fine[5.0] > fine[10.0]
assert widths2d[0.0] < widths2d[5.0] < widths2d[10.0]
coarse = {g: laplace_current(*laplace_band(g, EPS_OX, 0.25))
          for g in (0.0, 10.0)}
sup2d = fine[0.0] / fine[10.0]
mesh_shift = coarse[0.0] / coarse[10.0] / sup2d - 1
assert abs(mesh_shift) < 0.10 and sup2d > 3
air = laplace_current(*laplace_band(10.0, 1.0, 0.25))
empty = laplace_current(*laplace_band(10.0, 0.01, 0.25))
assert empty < air < coarse[10.0]

# Other neglected effects, for gaps of 0 and 10 nm
sup = total(0.0) / total(10.0)
quantum = quantum_current(0.0) / quantum_current(10.0)
assert 1 / 3 < quantum / sup < 3
image, franz, tops = {}, {}, {}
for g in (0.0, 10.0):
    x = np.linspace(0, g + 50, int(round((g + 50) / 0.02)) + 1)
    v = band(x, g)
    franz[g] = numeric_current(x, v, two_band=True)
    xs = np.maximum(x, 1e-6) * 1e-9
    vi = v - q / (16 * np.pi * EPS_S * sc.epsilon_0 * xs)
    image[g], tops[g] = numeric_current(x, vi), PHI - vi.max()
sup_image, sup_franz = image[0.0] / image[10.0], franz[0.0] / franz[10.0]
assert sup_image > 3 and sup_franz > 3
kt400 = sc.k * 400 / q
sup400 = total(0.0, kt400) / total(10.0, kt400)
n2d = 2 * MT * m0 * KT * q / (np.pi * hbar**2) * np.log1p(np.exp(-FLOOR / KT))
charge_shift = q * n2d * TOX * 1e-9 / (EPS_OX * sc.epsilon_0)
sup_charge = (total(0.0, floor=FLOOR + charge_shift)
              / total(10.0, floor=FLOOR + charge_shift))
doping_shift = q * 1e23 * (10e-9)**2 / (2 * EPS_S * sc.epsilon_0)
e1 = (hbar * np.pi / (TS * 1e-9))**2 / (2 * ML * m0 * q)
e_primed = e1 * ML / MT

print(f"Barrier {PHI:.2f} eV, gate offset {GATE_OFFSET:.2f} eV, VG {VG:.2f} V")
print(f"Band edge under gate {FLOOR:.2f} eV; total drop {D:.2f} eV")
print(f"Film {TS:.1f} nm, oxide {TOX:.1f} nm; eps film {EPS_S}, oxide {EPS_OX}")
print(f"Tunnelling mass {MT} m0; T {TEMP:.0f} K; kT {KT:.5f} eV")
print(f"Screening length lam {lam:.3f} nm")
print(f"Decay constant at 1 eV depth {KAP:.3f} 1/nm")
print(f"Thermionic current {thermionic()*1e6:.4e} pA/um")
for g in GAPS:
    e = np.linspace(FLOOR, PHI, 4001)
    peak = e[np.argmin(exponent(e, g) + e / KT)]
    print(f"Gap {g:.0f} nm: source field {10*field(g):.3f} MV/cm, "
          f"gate-edge band {FLOOR+lam*field(g):.3f} eV")
    print(f"  at E={E_REF:.2f} eV: width {width(E_REF,g):.2f} nm, "
          f"exponent {exponent(E_REF,g):.2f}, exp(-S) "
          f"{np.exp(-exponent(E_REF,g)):.2e}")
    print(f"  I_tun {tunnelling(g)*1e6:.4e} pA/um, I_total "
          f"{total(g)*1e6:.4e} pA/um, peak energy {peak:.3f} eV")
    print(f"  tunnelling/thermionic {tunnelling(g)/thermionic():.2f}; "
          f"suppression: tunnelling {tunnelling(0.0)/tunnelling(g):.2f}, "
          f"total {total(0.0)/total(g):.2f}")
print(f"Gap 0.5 nm: widening {growth:.4f} nm; g^2/(2 lam) {onset:.4f} nm")
print(f"Gap 10 nm: B {B10:.3f}; saddle ratio {saddle:.2f}, full {ratio10:.2f}")
for g in (5.0, 10.0):
    print(f"2D, negligible spacer flux, gap {g:.0f} nm: source field "
          f"{10*bare_fields[g]:.3f} MV/cm")
print(f"2D decay length {lam2d:.3f} nm; exact lowest mode {lam_mode:.3f} nm")
for g in (0.0, 5.0, 10.0):
    print(f"2D, oxide spacer, gap {g:.0f} nm: width at {E_REF:.2f} eV "
          f"{widths2d[g]:.2f} nm, I_total {fine[g]*1e6:.3e} pA/um")
print(f"2D total suppression 0 to 10 nm: {sup2d:.2f}")
print(f"Mesh shift of it, 0.25 against 0.125 nm: {100*mesh_shift:.2f} percent")
print(f"2D gap 10 nm, mesh 0.25 nm, I_total in pA/um: negligible spacer flux "
      f"{empty*1e6:.3e}, air {air*1e6:.3e}, oxide {coarse[10.0]*1e6:.3e}")
print(f"Total suppression 0 to 10 nm, film model with WKB: {sup:.1f}")
print(f"  with wave-equation transmission: {quantum:.1f}")
print(f"  with image force: {sup_image:.1f}; barrier lowering "
      f"{tops[0.0]:.3f} eV (0 nm), {tops[10.0]:.3f} eV (10 nm)")
print(f"  image force multiplies I_total by {image[0.0]/total(0.0):.1f} (0 nm)"
      f" and {image[10.0]/total(10.0):.1f} (10 nm)")
print(f"  with two-band dispersion (gap {EGAP} eV): {sup_franz:.1f}")
print(f"  at 400 K: {sup400:.1f}")
print(f"  with channel-charge shift applied: {sup_charge:.1f}")
print(f"Equilibrium ground-subband density {n2d*1e-4:.2e} cm^-2; band shift from oxide drop "
      f"{1000*charge_shift:.2f} meV")
print(f"Doping 1e17 cm^-3 over 10 nm: band bending {1000*doping_shift:.2f} meV")
print(f"Source occupancy at channel band edge {1/(1+np.exp(FLOOR/KT)):.4f}")
print(f"Ground subband energy {1000*e1:.1f} meV (included in barrier)")
print(f"Second subband: {3000*e1:.1f} meV higher, relative current "
      f"{np.exp(-3*e1/KT):.3f}")
print(f"Other valleys: {1000*(e_primed-e1):.1f} meV higher, Boltzmann factor "
      f"{np.exp(-(e_primed-e1)/KT):.3f}")
print("PASS")
```

Running it gives:

```
Barrier 0.65 eV, gate offset 0.60 eV, VG 0.50 V
Band edge under gate 0.10 eV; total drop 0.55 eV
Film 5.0 nm, oxide 2.0 nm; eps film 11.7, oxide 3.9
Tunnelling mass 0.19 m0; T 300 K; kT 0.02585 eV
Screening length lam 5.477 nm
Decay constant at 1 eV depth 2.233 1/nm
Thermionic current 4.8838e-03 pA/um
Gap 0 nm: source field 1.004 MV/cm, gate-edge band 0.650 eV
  at E=0.40 eV: width 3.32 nm, exponent 4.64, exp(-S) 9.70e-03
  I_tun 6.3322e+00 pA/um, I_total 6.3371e+00 pA/um, peak energy 0.362 eV
  tunnelling/thermionic 1296.58; suppression: tunnelling 1.00, total 1.00
Gap 2 nm: source field 0.736 MV/cm, gate-edge band 0.503 eV
  at E=0.40 eV: width 3.62 nm, exponent 5.22, exp(-S) 5.40e-03
  I_tun 3.4789e+00 pA/um, I_total 3.4837e+00 pA/um, peak energy 0.371 eV
  tunnelling/thermionic 712.33; suppression: tunnelling 1.82, total 1.82
Gap 5 nm: source field 0.525 MV/cm, gate-edge band 0.388 eV
  at E=0.40 eV: width 4.76 nm, exponent 7.09, exp(-S) 8.33e-04
  I_tun 6.4336e-01 pA/um, I_total 6.4825e-01 pA/um, peak energy 0.443 eV
  tunnelling/thermionic 131.73; suppression: tunnelling 9.84, total 9.78
Gap 10 nm: source field 0.355 MV/cm, gate-edge band 0.295 eV
  at E=0.40 eV: width 7.04 nm, exponent 10.47, exp(-S) 2.83e-05
  I_tun 1.0529e-01 pA/um, I_total 1.1017e-01 pA/um, peak energy 0.555 eV
  tunnelling/thermionic 21.56; suppression: tunnelling 60.14, total 57.52
Gap 20 nm: source field 0.216 MV/cm, gate-edge band 0.218 eV
  at E=0.40 eV: width 11.58 nm, exponent 17.24, exp(-S) 3.25e-08
  I_tun 2.6910e-02 pA/um, I_total 3.1793e-02 pA/um, peak energy 0.615 eV
  tunnelling/thermionic 5.51; suppression: tunnelling 235.31, total 199.32
Gap 0.5 nm: widening 0.0215 nm; g^2/(2 lam) 0.0228 nm
Gap 10 nm: B 3.664; saddle ratio 23.02, full 21.56
2D, negligible spacer flux, gap 5 nm: source field 0.501 MV/cm
2D, negligible spacer flux, gap 10 nm: source field 0.345 MV/cm
2D decay length 6.306 nm; exact lowest mode 6.305 nm
2D, oxide spacer, gap 0 nm: width at 0.40 eV 3.91 nm, I_total 2.388e+00 pA/um
2D, oxide spacer, gap 5 nm: width at 0.40 eV 4.56 nm, I_total 9.529e-01 pA/um
2D, oxide spacer, gap 10 nm: width at 0.40 eV 6.05 nm, I_total 2.406e-01 pA/um
2D total suppression 0 to 10 nm: 9.93
Mesh shift of it, 0.25 against 0.125 nm: -0.32 percent
2D gap 10 nm, mesh 0.25 nm, I_total in pA/um: negligible spacer flux 9.929e-02, air 1.329e-01, oxide 2.409e-01
Total suppression 0 to 10 nm, film model with WKB: 57.5
  with wave-equation transmission: 89.7
  with image force: 51.7; barrier lowering 0.108 eV (0 nm), 0.066 eV (10 nm)
  image force multiplies I_total by 2.8 (0 nm) and 3.1 (10 nm)
  with two-band dispersion (gap 1.12 eV): 80.8
  at 400 K: 12.7
  with channel-charge shift applied: 53.4
Equilibrium ground-subband density 8.49e+10 cm^-2; band shift from oxide drop 7.88 meV
Doping 1e17 cm^-3 over 10 nm: band bending 7.73 meV
Source occupancy at channel band edge 0.0205
Ground subband energy 16.3 meV (included in barrier)
Second subband: 49.0 meV higher, relative current 0.150
Other valleys: 62.8 meV higher, Boltzmann factor 0.088
PASS
```
